## Conventions and premises

Scalar products are linear in the second factor. $\langle\phi|H|\phi\rangle$ denotes the quadratic form of $H$.

1. $H$ is self-adjoint and bounded below. A symmetry sector $\mathcal S$ is a closed subspace that reduces $H$. The choice $\mathcal S=$ full space is allowed.
2. In $\mathcal S$ the lowest point of the spectrum is an isolated, non-degenerate eigenvalue $E_0$, with $H\psi_0=E_0\psi_0$ and $\|\psi_0\|=1$.
3. $E_1>E_0$ is the lowest point of the remaining spectrum in $\mathcal S$: the next level or the continuum edge, whichever is lower.
4. The trial $\phi\in\mathcal S$ has $\|\phi\|=1$ and finite energy $E=\langle\phi|H|\phi\rangle<E_1$.

With $S=\langle\psi_0|\phi\rangle$, the claim is

$$1-|S|^2\le\frac{E-E_0}{E_1-E_0}.$$

## Derivation

**Step 1: split the trial.** Put $\chi=\phi-S\psi_0$. Then $\chi\in\mathcal S$ and $\langle\psi_0|\chi\rangle=S-S=0$. By Pythagoras,

$$1=|S|^2+\|\chi\|^2,\qquad \|\chi\|^2=1-|S|^2 .$$

$\chi$ has finite energy because $\phi$ and $\psi_0$ have.

**Step 2: split the energy.** The cross term vanishes, since $\psi_0$ is an eigenvector and $E_0$ is real:

$$\langle\psi_0|H|\chi\rangle=\langle H\psi_0|\chi\rangle=E_0\langle\psi_0|\chi\rangle=0 .$$

Hence

$$E=|S|^2E_0+\langle\chi|H|\chi\rangle .$$

**Step 3: bound the remainder.** In $\mathcal S$, on the orthogonal complement of $\psi_0$, the spectrum of $H$ lies in $[E_1,\infty)$. The spectral theorem supplies a non-negative measure $\mu_\chi$ of total mass $\|\chi\|^2$ with

$$\langle\chi|H|\chi\rangle=\int_{[E_1,\infty)}\lambda\,d\mu_\chi(\lambda)\ge E_1\|\chi\|^2 .$$

The integral covers discrete levels and continuum alike.

**Step 4: combine.** Subtract $E_0=|S|^2E_0+\|\chi\|^2E_0$ from the energy of step 2:

$$E-E_0=\int(\lambda-E_0)\,d\mu_\chi .$$

Writing $\lambda-E_0=(E_1-E_0)+(\lambda-E_1)$ gives

$$E-E_0=(E_1-E_0)(1-|S|^2)+\int(\lambda-E_1)\,d\mu_\chi .$$

The last integral is non-negative. Dropping it and dividing by $E_1-E_0>0$ proves the claim. $\square$

## Consequences

**Guaranteed overlap.** Rearrangement gives

$$|S|^2\ge\frac{E_1-E}{E_1-E_0}>0,$$

where positivity follows from $E<E_1$.

**Equality.** The dropped integral vanishes if and only if $\mu_\chi$ has no weight above $E_1$. So equality holds if and only if $\chi=0$ or $\chi$ is an eigenvector with eigenvalue $E_1$.

**Bounds in place of levels.** Let $f(x,y)=(E-x)/(y-x)$ with $x\le E_0$ and $E<y\le E_1$. Then

$$\frac{\partial f}{\partial x}=\frac{E-y}{(y-x)^2}<0,\qquad \frac{\partial f}{\partial y}=-\frac{E-x}{(y-x)^2}\le0 .$$

Lowering either argument does not lower $f$. The criterion therefore stays valid when $E_0$ and $E_1$ are replaced by lower bounds, provided the bound on $E_1$ stays above $E$.

## Illustration: Heitler–London function for H₂

**Model.** The nuclei are fixed at $R=$ 1.4 bohr. Atomic units are used, with energies in hartree and the nuclear repulsion $1/R$ included. Let $a,b$ be the hydrogen 1s functions $e^{-r_a}/\sqrt\pi$, $e^{-r_b}/\sqrt\pi$. The Hamiltonian is compressed to the two-electron space built from $a$ and $b$. All levels below are levels of this compressed Hamiltonian, to which the theorem applies as it stands.

The singlet gerade sector is spanned by

$$\Phi_c=\frac{a(1)b(2)+b(1)a(2)}{\sqrt{2(1+s^2)}},\qquad \Phi_i=\frac{a(1)a(2)+b(1)b(2)}{\sqrt{2(1+s^2)}},$$

each times the singlet spin function, with $s=\langle a|b\rangle$. The trial is the Heitler–London function $\phi=\Phi_c$.

**One-electron integrals.** Let $h=-\tfrac12\nabla^2-1/r_a-1/r_b$. Use $\xi=(r_a+r_b)/R$, $\eta=(r_a-r_b)/R$, with volume element $(R/2)^3(\xi^2-\eta^2)\,d\xi\,d\eta\,d\varphi$. Since $a$ and $b$ are eigenfunctions of their own atoms with energy $-\tfrac12$,

$$s=e^{-R}\left(1+R+\tfrac{R^2}{3}\right),\qquad h_{ab}=-\tfrac s2-e^{-R}(1+R),$$

$$h_{aa}=-\tfrac12-\tfrac1R\left[1-(1+R)e^{-2R}\right].$$

**Two-electron integrals.** Write $(pq|rt)=\iint p(1)q(1)\,r_{12}^{-1}\,r(2)t(2)$, integrated over both positions. The density $a^2$ produces the potential $[1-(1+r_a)e^{-2r_a}]/r_a$. Integrating it against $a^2$, $b^2$ and $ab$ gives

$$U=(aa|aa)=\tfrac58,$$

$$J=(aa|bb)=\tfrac1R-e^{-2R}\left(\tfrac1R+\tfrac{11}{8}+\tfrac{3R}{4}+\tfrac{R^2}{6}\right),$$

$$L=(aa|ab)=e^{-R}\left(R+\tfrac18+\tfrac{5}{16R}\right)-e^{-3R}\left(\tfrac18+\tfrac{5}{16R}\right).$$

For $K=(ab|ab)$ insert the Neumann expansion of $1/r_{12}$. The density $ab=e^{-R\xi}/\pi$ depends on $\xi$ alone, so the integrals over $\varphi$ and $\eta$ leave the terms $m=0$, $l=0,2$:

$$K=\frac{R^5}{4}\sum_{l=0,2}(2l+1)\int_1^\infty\! d\xi\,g_l(\xi)Q_l(\xi)e^{-R\xi}\int_1^{\xi}\! d\xi'\,g_l(\xi')P_l(\xi')e^{-R\xi'} .$$

Here $g_0=2\xi^2-\tfrac23$ and $g_2=-\tfrac4{15}$. $P_l$ and $Q_l$ are the Legendre functions of the first and second kind for argument above 1.

**Matrix elements.** Expanding the products gives $\sigma=\langle\Phi_c|\Phi_i\rangle=2s/(1+s^2)$ and

$$E=\langle\Phi_c|H|\Phi_c\rangle=\frac{2h_{aa}+2sh_{ab}+J+K}{1+s^2}+\frac1R,$$

$$B=\langle\Phi_i|H|\Phi_i\rangle=\frac{2h_{aa}+2sh_{ab}+U+K}{1+s^2}+\frac1R,$$

$$D=\langle\Phi_c|H|\Phi_i\rangle=\frac{2(sh_{aa}+h_{ab}+L)}{1+s^2}+\frac{\sigma}{R}.$$

Orthogonalise: $\Phi_\perp=(\Phi_i-\sigma\Phi_c)/\sqrt{1-\sigma^2}$. Then

$$g=\langle\Phi_c|H|\Phi_\perp\rangle=\frac{D-\sigma E}{\sqrt{1-\sigma^2}},\qquad W=\langle\Phi_\perp|H|\Phi_\perp\rangle=\frac{B-2\sigma D+\sigma^2E}{1-\sigma^2}.$$

The two levels of the sector are

$$E_{0,1}=\frac{E+W}{2}\mp\sqrt{\left(\frac{W-E}{2}\right)^2+g^2}.$$

**Criterion.** The values are

| Quantity | Value (hartree) |
|---|---|
| $E$ (trial) | -1.10547 |
| $E_0$ | -1.10656 |
| $E_1$ | 0.16881 |

The premise $E<E_1$ holds, and the criterion yields $1-S^2\le$ 8.49 × 10⁻⁴.

**Direct overlap.** Let $\psi_0=c_1\Phi_c+c_2\Phi_\perp$ with real coefficients. The first row of the eigenvalue equation is $(E-E_0)c_1+gc_2=0$. With $c_1^2+c_2^2=1$ and $S=c_1$,

$$1-S^2=\frac{(E-E_0)^2}{(E-E_0)^2+g^2},$$

which evaluates to 8.49 × 10⁻⁴. This equals the bound, as the equality condition requires: in a two-dimensional sector, $\chi$ is proportional to the eigenvector of $E_1$. The overlap is $|S|=$ 0.99958.

**Role of symmetry.** Now take $\mathcal S$ to be the whole model space. Its other levels are the triplet and the ungerade singlet, whose spatial functions are proportional to $a(1)b(2)-b(1)a(2)$ and $a(1)a(2)-b(1)b(2)$:

$$E_T=\frac{2h_{aa}-2sh_{ab}+J-K}{1-s^2}+\frac1R,\qquad E_u=E_T+\frac{U-J}{1-s^2}.$$

They lie at -0.62888 and -0.34838 hartree. The lowest excited level is now $E_T$, and the criterion gives $1-S^2\le$ 0.00227. This is valid but weaker than the sector bound by the factor $(E_1-E_0)/(E_T-E_0)=$ 2.67. Assigning the trial to its symmetry sector removes $E_T$ from the competing spectrum and restores the sharper bound.